# Saturated island density and its activation energy in submonolayer growth: a numerical check

```python
# Result under test: the maximum island density in submonolayer growth is
#   N_max = eta_i (s_i C_i / s_x^(i+1))^(1/(i+2)) (F/D)^(i/(i+2)) exp(E_i/((i+2)kT))
# F: flux per site, D: adatom diffusion constant in site areas per second,
# i: critical size, E_i >= 0: binding energy of the critical cluster (0 for i=1),
# C_i: its configurations per site, s_i and s_x: capture numbers of small
# clusters and of islands, eta_i: pure number fixed by coalescence.
# theta = F t is the deposited dose, Z the island coverage, R = D/F.
# All densities are per lattice site; energies are in eV.
from collections import Counter
from itertools import combinations
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree

KB = k_joule / charge
E_DIFF, E_BOND, NU = 0.40, 0.30, 1.0e13
TEMP, FLUX = 340.0, 1.0e-3
S_SMALL, S_ISLAND = 3.0, 6.0
STEPS = ((1, 0), (-1, 0), (0, 1), (0, -1))


def diffusion(temp):
    return NU / 4 * np.exp(-E_DIFF / (KB * temp))


# ---- shapes of connected clusters, sorted by number of bonds ----
def bond_histograms(largest):
    shapes = {frozenset([(0, 0)])}
    result = []
    for size in range(1, largest + 1):
        hist = Counter()
        for shape in shapes:
            hist[sum((x + 1, y) in shape for x, y in shape)
                 + sum((x, y + 1) in shape for x, y in shape)] += 1
        result.append(hist)
        grown = set()
        for shape in shapes:
            for x, y in shape:
                for dx, dy in STEPS:
                    site = (x + dx, y + dy)
                    if site not in shape:
                        new = list(shape) + [site]
                        x0 = min(p[0] for p in new)
                        y0 = min(p[1] for p in new)
                        grown.add(frozenset((p[0] - x0, p[1] - y0) for p in new))
        shapes = grown
    return result


HIST = bond_histograms(6)


def cluster_sums(temp, bond):
    return np.array([sum(c * np.exp(b * bond / (KB * temp)) for b, c in h.items())
                     for h in HIST])


# ---- equilibrium cluster densities by enumeration of a lattice gas ----
def lattice_gas_densities(fugacity, boltz, side=5, most=4):
    sites = side * side
    near = [{((s // side + dx) % side) * side + (s % side + dy) % side
             for dx, dy in STEPS} for s in range(sites)]
    total, dens = 1.0, np.zeros(most + 1)
    for count in range(1, most + 1):
        for config in combinations(range(sites), count):
            left = set(config)
            bonds = sum(len(near[s] & left) for s in config) // 2
            weight = fugacity**count * boltz**bonds
            total += weight
            while left:
                stack, size = [left.pop()], 0
                while stack:
                    found = near[stack.pop()] & left
                    size += 1
                    left -= found
                    stack.extend(found)
                dens[size] += weight / sites
    return dens / total


boltz = np.exp(E_BOND / (KB * TEMP))
gas = lattice_gas_densities(1e-9, boltz)
C2, C3 = HIST[1][1], HIST[2][2]
walton2 = gas[2] / gas[1]**2 / (C2 * boltz)
walton3 = gas[3] / gas[1]**3 / (C3 * boltz**2)
assert abs(walton2 - 1) < 1e-3 and abs(walton3 - 1) < 1e-3

# ---- coalescence: newly touching pairs of random equal discs ----
rng = np.random.default_rng(7)
discs = 200000
tree = cKDTree(rng.random((discs, 2)), boxsize=1.0)


def touching_pairs(cover):
    radius = np.sqrt(cover / (np.pi * discs))
    return (tree.count_neighbors(tree, 2 * radius) - discs) / 2


coal = (touching_pairs(0.06) - touching_pairs(0.04)) / (discs * 0.02)
assert abs(coal - 2) < 0.1          # statistical error is about 0.02


# ---- stiff integration; complex-step derivatives give the Jacobian ----
def integrate(rhs, size):
    def jac(t, y):
        h = 1e-40
        return np.array([rhs(t, y + 1j * h * row).imag / h
                         for row in np.eye(size)]).T
    grid = np.linspace(0.01, 0.40, 391)
    sol = solve_ivp(rhs, (0, 0.40), np.zeros(size), method="BDF", jac=jac,
                    t_eval=grid, rtol=1e-7, atol=1e-16, first_step=1e-12)
    assert sol.success
    return sol.t, sol.y


def fixed_size_model(i, ratio, equil, capture=lambda z: S_ISLAND):
    def rhs(t, y):
        n, isl, z = y
        nuc = ratio * S_SMALL * equil * n**(i + 1)
        cap = ratio * capture(z) * n * isl
        dz = z + cap + (i + 1) * nuc
        return np.array([1 - z - cap - (i + 1) * nuc, nuc - 2 * isl * dz, dz])
    t, y = integrate(rhs, 3)
    top = np.argmax(y[1])
    return t[top], y[1][top], y[1][0]


def scaled_power(theta, i):
    f = lambda s: (1 - s)**(i + 1) * np.exp(-2 * (i + 2) * (theta - s))
    return (i + 2) * quad(f, 0, theta)[0]


def saturation(i):
    best = minimize_scalar(lambda t: -scaled_power(t, i), bounds=(0.01, 0.6),
                           method="bounded", options={"xatol": 1e-9})
    return best.x, (-best.fun)**(1 / (i + 2))


def amplitude(i, ratio, equil):
    return S_SMALL * equil / S_ISLAND**(i + 1) / ratio**i


SAT, slopes, ratios = {}, {}, {}
EQUIL = {1: 1.0, 2: C2 * boltz, 3: C3 * boltz**2}
for i in (1, 2, 3):
    SAT[i] = saturation(i)
    theta_m, eta = SAT[i]
    assert abs(eta**(i + 2) - (1 - theta_m)**(i + 1) / 2) < 1e-5
    runs = [fixed_size_model(i, r, EQUIL[i]) for r in (1e9, 1e11)]
    slopes[i] = np.log(runs[0][1] / runs[1][1]) / np.log(100)
    amp = amplitude(i, 1e11, EQUIL[i])
    ratios[i] = runs[1][1] / (eta * amp**(1 / (i + 2)))
    early = runs[1][2] / ((i + 2) * amp * 0.01)**(1 / (i + 2))
    assert abs(slopes[i] - i / (i + 2)) < 0.005
    assert abs(ratios[i] - 1) < 0.01
    assert abs(runs[1][0] - theta_m) < 0.01
    assert abs(early - 1) < 0.03    # finite dose lowers it by over 1 percent

varying = [fixed_size_model(3, r, EQUIL[3], lambda z: S_ISLAND * (1 + 3 * z))
           for r in (1e9, 1e11)]
slope_var = np.log(varying[0][1] / varying[1][1]) / np.log(100)
assert abs(slope_var - 3 / 5) < 0.005


# ---- reversible chain of sizes 1..6; the critical size is not put in ----
def chain(temp, flux, bond=E_BOND):
    ratio = diffusion(temp) / flux
    q = cluster_sums(temp, bond)
    detach = ratio * S_SMALL * q[:-1] / q[1:]

    def rhs(t, y):
        n, isl, z = y[:6], y[6], y[7]
        net = ratio * S_SMALL * n[0] * n - np.append(detach * n[1:], 0)
        cap = ratio * S_ISLAND * n[0] * isl
        dz = z + cap + 7 * net[5]
        first = 1 - z - cap - net[0] - net.sum()
        return np.concatenate(([first], net[:-1] - net[1:],
                               [net[5] - 2 * isl * dz, dz]))
    t, y = integrate(rhs, 8)
    islands = y[1:7].sum(axis=0)
    top = np.argmax(islands)
    return t[top], islands[top], y[:6, top], q


def chain_exponents(temp):
    by_flux = np.log(chain(temp, 2 * FLUX)[1] / chain(temp, FLUX / 2)[1]) / np.log(4)
    cold, hot = temp - 5, temp + 5
    d_beta = 1 / (KB * cold) - 1 / (KB * hot)
    energy = np.log(chain(cold, FLUX)[1] / chain(hot, FLUX)[1]) / d_beta
    return by_flux, energy


kt = KB * TEMP
D = diffusion(TEMP)
E3 = 2 * E_BOND
theta_m, eta = SAT[3]
amp = amplitude(3, D / FLUX, C3 * np.exp(E3 / kt))
n_max = eta * amp**(1 / 5)
adatoms = (1 - theta_m) * FLUX / (S_ISLAND * D * n_max)
e_eff = (3 * E_DIFF + E3) / 5

t_chain, n_chain, small, q = chain(TEMP, FLUX)
bottleneck = q * small[0]**np.arange(1, 7)
critical = int(np.argmin(bottleneck)) + 1
trimer_ratio = small[2] / (C3 * boltz**2 * small[0]**3)
exp_chain, e_chain = chain_exponents(TEMP)
d_bond = 0.005
binding_share = np.log(chain(TEMP, FLUX, E_BOND + d_bond)[1]
                       / chain(TEMP, FLUX, E_BOND - d_bond)[1]) / (4 * d_bond / kt)
T_COLD = 240.0
cold_state = chain(T_COLD, FLUX)
cold_critical = int(np.argmin(cold_state[3] * cold_state[2][0]**np.arange(1, 7))) + 1
exp_cold, e_cold = chain_exponents(T_COLD)

assert critical == 3 and cold_critical == 1
assert abs(n_chain / n_max - 1) < 0.06   # finite resistance of other sizes
assert abs(small[0] / adatoms - 1) < 0.06
assert 0.75 < trimer_ratio < 1.02        # net growth depletes trimers a little
assert abs(exp_chain - 3 / 5) < 0.02
assert abs(e_chain - e_eff) < 0.012
assert abs(binding_share - 1 / 5) < 0.01
assert abs(exp_cold - 1 / 3) < 0.03      # dimers decay; sizes 2 to 6 capture with 3, not 6
assert abs(e_cold - E_DIFF / 3) < 0.015

print(f"diffusion barrier E_d = {E_DIFF:.2f} eV, bond energy = {E_BOND:.2f} eV")
print(f"attempt frequency = {NU:.1e} 1/s, flux F = {FLUX:.1e} per site and s")
print(f"temperature = {TEMP:.0f} K, kT = {kt:.6f} eV")
print(f"capture numbers: small clusters {S_SMALL:.0f}, islands {S_ISLAND:.0f}")
print(f"configurations per site: dimer {C2}, trimer {C3}")
for size, hist in enumerate(HIST, 1):
    print(f"size {size}: most bonds {max(hist)}, shapes with them {hist[max(hist)]}")
print(f"enumerated/predicted equilibrium density: dimer {walton2:.6f}, trimer {walton3:.6f}")
print(f"coalescence coefficient from random discs = {coal:.3f}")
for i in (1, 2, 3):
    print(f"i={i}: theta_m = {SAT[i][0]:.4f}, eta = {SAT[i][1]:.4f}")
    print(f"i={i}: exponent integrated {slopes[i]:.4f}, formula {i/(i+2):.4f}; "
          f"density integrated/formula {ratios[i]:.4f}")
print(f"i=3, capture number growing with coverage: exponent {slope_var:.4f}")
print(f"D = {D:.4e} site areas per s, D/F = {D/FLUX:.4e}")
print(f"E_3 = {E3:.2f} eV, exp(E_3/kT) = {np.exp(E3/kt):.4e}")
print(f"A = {amp:.4e} (dimensionless)")
print(f"N_max formula = {n_max:.4e} per site")
print(f"mean island spacing N_max^(-1/2) = {n_max**-0.5:.1f} lattice constants")
print(f"mean island size theta_m/N_max = {theta_m/n_max:.0f} atoms")
print(f"adatom density at maximum, formula = {adatoms:.4e} per site")
print(f"binding factor exp(E_3/(5kT)) = {np.exp(E3/(5*kt)):.2f}")
print(f"effective energy formula = {e_eff:.4f} eV = {e_eff*charge*6.02214076e23/1000:.2f} kJ/mol")
print(f"  diffusion part {3*E_DIFF/5:.4f} eV, binding part {E3/5:.4f} eV")
print(f"density factor for tenfold flux = {10**0.6:.3f}")
print(f"chain: N_max = {n_chain:.4e} per site at theta = {t_chain:.3f}")
print(f"chain: chain/formula density = {n_chain/n_max:.4f}")
print(f"chain: adatom density = {small[0]:.4e} per site")
print(f"chain: trimer density/equilibrium value = {trimer_ratio:.4f}")
for size, value in enumerate(bottleneck, 1):
    print(f"chain: equilibrium density Q_j n_1^j, j={size}: {value:.3e} per site")
print(f"chain: critical size at {TEMP:.0f} K = {critical}")
print(f"chain: flux exponent = {exp_chain:.4f}, effective energy = {e_chain:.4f} eV")
print(f"chain: d ln N_max / d(E_3/kT) at fixed D = {binding_share:.4f}")
print(f"chain at {T_COLD:.0f} K: critical size = {cold_critical}, N_max = {cold_state[1]:.4e} per site")
print(f"chain at {T_COLD:.0f} K: flux exponent = {exp_cold:.4f}, energy = {e_cold:.4f} eV")
print(f"formula for i=1: exponent = {1/3:.4f}, energy = {E_DIFF/3:.4f} eV")
print("tests ok")
```

Output:

```
diffusion barrier E_d = 0.40 eV, bond energy = 0.30 eV
attempt frequency = 1.0e+13 1/s, flux F = 1.0e-03 per site and s
temperature = 340 K, kT = 0.029299 eV
capture numbers: small clusters 3, islands 6
configurations per site: dimer 2, trimer 6
size 1: most bonds 0, shapes with them 1
size 2: most bonds 1, shapes with them 2
size 3: most bonds 2, shapes with them 6
size 4: most bonds 4, shapes with them 1
size 5: most bonds 5, shapes with them 8
size 6: most bonds 7, shapes with them 2
enumerated/predicted equilibrium density: dimer 1.000000, trimer 1.000000
coalescence coefficient from random discs = 1.937
i=1: theta_m = 0.2529, eta = 0.6535
i=1: exponent integrated 0.3330, formula 0.3333; density integrated/formula 0.9996
i=2: theta_m = 0.1849, eta = 0.7214
i=2: exponent integrated 0.4997, formula 0.5000; density integrated/formula 0.9998
i=3: theta_m = 0.1458, eta = 0.7674
i=3: exponent integrated 0.5997, formula 0.6000; density integrated/formula 0.9999
i=3, capture number growing with coverage: exponent 0.5994
D = 2.9430e+06 site areas per s, D/F = 2.9430e+09
E_3 = 0.60 eV, exp(E_3/kT) = 7.8294e+08
A = 4.2661e-22 (dimensionless)
N_max formula = 4.0835e-05 per site
mean island spacing N_max^(-1/2) = 156.5 lattice constants
mean island size theta_m/N_max = 3571 atoms
adatom density at maximum, formula = 1.1846e-06 per site
binding factor exp(E_3/(5kT)) = 60.08
effective energy formula = 0.3600 eV = 34.73 kJ/mol
  diffusion part 0.2400 eV, binding part 0.1200 eV
density factor for tenfold flux = 3.981
chain: N_max = 3.9819e-05 per site at theta = 0.148
chain: chain/formula density = 0.9751
chain: adatom density = 1.2152e-06 per site
chain: trimer density/equilibrium value = 0.9044
chain: equilibrium density Q_j n_1^j, j=1: 1.215e-06 per site
chain: equilibrium density Q_j n_1^j, j=2: 8.264e-08 per site
chain: equilibrium density Q_j n_1^j, j=3: 8.430e-09 per site
chain: equilibrium density Q_j n_1^j, j=4: 1.338e-06 per site
chain: equilibrium density Q_j n_1^j, j=5: 3.637e-07 per site
chain: equilibrium density Q_j n_1^j, j=6: 8.655e-05 per site
chain: critical size at 340 K = 3
chain: flux exponent = 0.5939, effective energy = 0.3556 eV
chain: d ln N_max / d(E_3/kT) at fixed D = 0.1967
chain at 240 K: critical size = 1, N_max = 1.3484e-03 per site
chain at 240 K: flux exponent = 0.3462, energy = 0.1407 eV
formula for i=1: exponent = 0.3333, energy = 0.1333 eV
tests ok
```
